# Scaling content of the Brews minimum-length rule

## 1. Premises and conventions

**Device.** n-channel bulk MOSFET with a uniformly doped p-type body of acceptor density $N$. The source is tied to the body, and the drain is at $V_D\ge 0$ relative to both. Junction depth is $x_j$, oxide thickness $t_{ox}$, channel length $L$. The elementary charge is $q>0$, and $\varepsilon$ is the permittivity of the semiconductor.

**Junctions.** Source and drain are abrupt $n^+p$ junctions with these properties:

- the $n^+$ side is an equipotential, so the whole potential drop lies in the body;
- the depleted part of the body holds the charge density $-qN$, and the rest is neutral;
- the potential varies along one coordinate, normal to the junction.

The depletion widths are $W_S$ and $W_D$, with sum $W=W_S+W_D$. The built-in voltage is $V_b>0$.

**Rule.** The Brews rule is taken as an empirical premise. It names the shortest channel that still counts as long:

$$\frac{L_{min}}{1\,\mu\mathrm m}=c_B\left[\frac{x_j}{1\,\mu\mathrm m}\;\frac{t_{ox}}{1\,\text{Å}}\left(\frac{W}{1\,\mu\mathrm m}\right)^2\right]^{1/3}\qquad(1)$$

with $c_B$ = 0.4. The oxide thickness enters in ångström, every other length in micrometres. A device meets the rule if $L\ge L_{min}$.

**Aim.** Find how $L_{min}$ responds to a uniform shrink and to each design parameter, then invert the rule for the doping that a target $L$ requires.

## 2. The rule in consistent units

Cube (1) and multiply by $1\,\mu\mathrm m^3$. The three micrometre units on the right cancel against those on the left, and one ångström remains:

$$L_{min}^3=\frac{c_B^3}{1\,\text{Å}}\,x_j t_{ox}W^2 .$$

Define the fixed length $\ell_0=1\,\text{Å}/c_B^3$. Then

$$L_{min}=\left[\frac{x_j\,t_{ox}\,W^2}{\ell_0}\right]^{1/3},\qquad(2)$$

where all lengths may be in any common unit. The value is $\ell_0$ = 15.6 Å.

The mixed units of (1) therefore conceal a constant with the dimension of length. It belongs to the rule and does not change when a device is shrunk.

## 3. Uniform shrinking

Divide $x_j$, $t_{ox}$, $W_S$ and $W_D$ by $\kappa>1$. The product in (2) has four length factors, while $\ell_0$ stays fixed:

$$L_{min}'=\left[\frac{x_jt_{ox}W^2}{\kappa^4\ell_0}\right]^{1/3}=\kappa^{-4/3}L_{min}.\qquad(3)$$

The channel itself shrinks as $L'=L/\kappa$. Hence the margin obeys

$$\frac{L'}{L_{min}'}=\kappa^{1/3}\,\frac{L}{L_{min}} .\qquad(4)$$

A device that meets the rule before such a shrink also meets it afterwards, with a larger margin.

The exponent differs from $-1$ because of $\ell_0$. If $\ell_0$ were also divided by $\kappa$, the bracket in (2) would scale as $\kappa^{-3}$ and $L_{min}$ as $\kappa^{-1}$.

Equation (3) presupposes that the depletion widths shrink too. They are set by doping and voltage, so the next step is to express them that way.

## 4. Depletion widths

Let $x$ run from the junction into the body, and let $\phi$ be the potential relative to the neutral body. For $0<x<W_i$, Poisson's equation reads

$$\frac{d^2\phi}{dx^2}=\frac{qN}{\varepsilon}.$$

At the depletion edge, both $\phi$ and the field vanish. One integration gives

$$\frac{d\phi}{dx}=-\frac{qN}{\varepsilon}(W_i-x).$$

A second integration gives the total drop:

$$\phi(0)=\int_0^{W_i}\frac{qN}{\varepsilon}(W_i-x)\,dx=\frac{qNW_i^2}{2\varepsilon}.$$

The drop is $V_b$ at the source and $V_b+V_D$ at the drain, since a positive drain reverse-biases its junction. Therefore

$$W_S=\sqrt{\frac{2\varepsilon V_b}{qN}},\qquad W_D=\sqrt{\frac{2\varepsilon (V_b+V_D)}{qN}} .\qquad(5)$$

With the abbreviation

$$S=\sqrt{V_b}+\sqrt{V_b+V_D},$$

the sum satisfies $W^2=2\varepsilon S^2/(qN)$. Insertion in (2) yields

$$L_{min}=\left[\frac{2\varepsilon}{q\ell_0}\,\frac{x_jt_{ox}}{N}\,S^2\right]^{1/3}.\qquad(6)$$

## 5. Exponents of the design parameters

Hold $V_b$ and $V_D$ fixed, so that $S$ is fixed. Equation (6) then gives

$$L_{min}\propto x_j^{1/3},\qquad L_{min}\propto t_{ox}^{1/3},\qquad L_{min}\propto N^{-1/3},\qquad(7)$$

each with the other two parameters held. Only the combination $x_jt_{ox}/N$ enters. Halving $x_j$, halving $t_{ox}$ and doubling $N$ are thus equivalent in their effect on $L_{min}$. To halve $L_{min}$ by one of them alone takes a factor of 8.

**Built-in voltage that follows the doping.** Add three premises: the $n^+$ side and the band gap are unchanged, the acceptors are fully ionised, and holes in the body obey Boltzmann statistics. The hole density in the neutral body is then $N=N_v\exp[-(E_F-E_v)/k_BT]$, with $N_v$ the effective density of states of the valence band. Raising $N$ from a reference $N_0$ moves the Fermi level towards the valence band edge $E_v$ by $k_BT\ln(N/N_0)$. The built-in voltage grows accordingly:

$$V_b(N)=V_0+v_T\ln\frac{N}{N_0},\qquad v_T=\frac{k_BT}{q},\qquad(8)$$

where $V_0=V_b(N_0)$.

From the definition of $S$,

$$\frac{dS}{dV_b}=\frac12\left(\frac1{\sqrt{V_b}}+\frac1{\sqrt{V_b+V_D}}\right)=\frac{S}{2\sqrt{V_b(V_b+V_D)}} .$$

Equation (8) gives $dV_b/d\ln N=v_T$. The logarithm of (6) contains $-\tfrac13\ln N+\tfrac23\ln S$, so

$$\frac{d\ln L_{min}}{d\ln N}=-\frac13\left[1-\frac{v_T}{\sqrt{V_b(V_b+V_D)}}\right].\qquad(9)$$

The power $-1/3$ is the result at fixed $V_b$; the second term is the correction for the rise of $V_b$. For $V_b>v_T$ the bracket is positive, so $L_{min}$ falls as $N$ rises.

## 6. Which electrical changes produce the shrink

In every case below, $x_j$ and $t_{ox}$ are divided by $\kappa$. Equations (5) and (6) give the last two columns.

| Case | $V_b$ | $V_D$ | $N$ | $W$ | $L_{min}$ |
|---|---|---|---|---|---|
| A | $\div\,\kappa$ | $\div\,\kappa$ | $\times\,\kappa$ | $\propto\kappa^{-1}$ | $\propto\kappa^{-4/3}$ |
| B | fixed | fixed | $\times\,\kappa^2$ | $\propto\kappa^{-1}$ | $\propto\kappa^{-4/3}$ |
| C | fixed | fixed | $\times\,\kappa$ | $\propto\kappa^{-1/2}$ | $\propto\kappa^{-1}$ |

**Cases A and B** realise the uniform shrink of Section 3. Case A requires the built-in voltage to fall by $\kappa$. Under the premises of (8) at fixed temperature, it rises instead when $N$ is raised.

**Case C** keeps $L/L_{min}$ constant. The doping need only rise by $\kappa$ to preserve the margin, whereas B raises it by $\kappa^2$ and gains the factor $\kappa^{1/3}$ of (4).

**Case D: $V_D$ is divided by $\kappa$, $N$ is multiplied by $\kappa$, and $V_b$ stays fixed.** Write $v=V_D/\kappa$. Equation (6) becomes

$$L_{min}'\propto\kappa^{-1}\left(\sqrt{V_b}+\sqrt{V_b+v}\right)^{2/3}.$$

Since $dv/d\ln\kappa=-v$,

$$\frac{d}{d\ln\kappa}\ln\left(\sqrt{V_b}+\sqrt{V_b+v}\right)=-\frac{v}{2\sqrt{V_b+v}\left(\sqrt{V_b}+\sqrt{V_b+v}\right)} .$$

Factorise the numerator as $v=(\sqrt{V_b+v}-\sqrt{V_b})(\sqrt{V_b+v}+\sqrt{V_b})$. The right side reduces to $-\tfrac12\left[1-\sqrt{V_b/(V_b+v)}\right]$. Multiplication by $2/3$ and addition of $-1$ give the local exponent

$$\frac{d\ln L_{min}'}{d\ln\kappa}=-\frac43+\frac13\sqrt{\frac{V_b}{V_b+V_D/\kappa}} .\qquad(10)$$

For $V_D>0$ the square root lies between 0 and 1, so the exponent lies between $-4/3$ and $-1$. As $\kappa$ grows, the applied voltage vanishes beside $V_b$ and the exponent tends to $-1$. An unscaled built-in voltage thus removes part of the gain in margin.

## 7. Doping for a target length

Set $L_{min}=L$ in (2). The rule first fixes a budget for the two depletion widths together:

$$W_{max}=\sqrt{\frac{\ell_0L^3}{x_jt_{ox}}} .\qquad(11)$$

By (5), the doping that just meets this budget is

$$N^*=\frac{2\varepsilon S^2}{qW_{max}^2}=\frac{2\varepsilon}{q\ell_0}\,\frac{x_jt_{ox}}{L^3}\,S^2 .\qquad(12)$$

At fixed voltages, $N^*\propto L^{-3}$ if $x_j$ and $t_{ox}$ are held. If they shrink in proportion to $L$, then $N^*\propto L^{-1}$, which is case C again.

When $V_b$ follows (8), $S$ depends on $N^*$ and (12) is an implicit equation. Introduce the pure numbers

$$u=\frac{N^*}{N_0},\quad b=\frac{V_0}{v_T},\quad d=\frac{V_D}{v_T},\quad K=\frac{2\varepsilon v_T}{qN_0W_{max}^2}.$$

Equation (12) becomes

$$u=K\left[\sqrt{b+\ln u}+\sqrt{b+d+\ln u}\right]^2 .\qquad(13)$$

**First estimate.** Dropping $\ln u$ on the right means using $V_b=V_0$:

$$u_1=K\left[\sqrt b+\sqrt{b+d}\right]^2=\left[\frac{L_{min}(N_0)}{L}\right]^3 .\qquad(14)$$

The second equality follows from (6) at $N=N_0$ and (11). If $u_1>1$, the reference doping is too low for the target.

**Existence and uniqueness.** Suppose $V_0>v_T$ and $u_1>1$. By (9), $L_{min}$ decreases steadily for $N\ge N_0$. It starts above $L$. It tends to zero in the model, because $S^2$ grows as $\ln N$ while the denominator of (6) grows as $N$. Hence there is one root $u>1$, and for $N\ge N_0$ the rule is met exactly when $N\ge N^*$.

## 8. Numerical illustration

**Inputs.** Take a silicon device with target length $L$ = 250 nm, $t_{ox}$ = 50 Å, $V_D$ = 2.5 V and $T$ = 300 K. The compiled static dielectric constant of silicon is 11.7 (Ioffe Institute, 300 K). The model parameters are assumed: $x_j$ = 100 nm, and $V_0$ = 1.0 V at $N_0$ = 10¹⁷ cm⁻³.

**Width budget.** Equation (11) gives $W_{max}$ = 221 nm, which is less than $L$.

**Reference doping.** At $N_0$, equation (6) gives $L_{min}$ = 324 nm. This exceeds the target, so more doping is needed.

**First estimate.** With $v_T$ = 25.9 mV, the pure numbers are $b$ = 38.7, $d$ = 96.7 and $K$ = 0.00685. Equation (14) gives $u_1$ = 2.18, hence a doping of 2.18 × 10¹⁷ cm⁻³.

**Self-consistent doping.** The root of (13) is $u$ = 2.21, so

$N^*$ = 2.21 × 10¹⁷ cm⁻³.

The rise of $V_b$ to 1.02 V increases the required doping by 1.1 % over the first estimate.

**Check.** At $N^*$, equation (5) gives $W_S$ = 77.3 nm and $W_D$ = 144 nm. Inserted in the original mixed-unit rule (1), they return $L_{min}$ = 250 nm, the target. The local doping exponent from (9) is −0.329, compared with $-1/3$ at fixed $V_b$.

For this model device, the Brews rule therefore requires a body doping of at least 2.21 × 10¹⁷ cm⁻³.